# Step bunching and terrace equalisation by adatom drift between impermeable steps: a program that tests the result

```python
"""
Result under test: on a train of impermeable steps without deposition or
desorption, adatom drift down the steps bunches them and drift up the
steps equalises the terraces.  The surface descends towards +x.
Weak drift, equal attachment at both terrace ends:
    J(l) = D c0 f l / (l + 2 d),   rate(q) = 4 area J'(l) sin(q/2)^2
D: diffusivity, c0: equilibrium adatom density, f: force / (kB T), positive
down the steps, l: terrace width, K: attachment velocity, d = D/K,
area: surface area per atom, J: adatom flux towards +x,
q: phase advance of the perturbation from one terrace to the next.
Tests use dimensionless numbers or, for the example, eV, angstrom, second.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp


def flux_numeric(l, f, D, KL, KR, cL, cR, n=200):
    """Finite-difference steady flux with attachment at both ends."""
    h = l / n
    left, right = D * (f / 2 + 1 / h), D * (f / 2 - 1 / h)
    M = np.zeros((n + 1, n + 1))
    b = np.zeros(n + 1)
    M[0, 0], M[0, 1], b[0] = left + KL, right, KL * cL
    for i in range(1, n):
        M[i, i - 1] = -left
        M[i, i] = left - right
        M[i, i + 1] = right
    M[n, n - 1], M[n, n], b[n] = left, right - KR, -KR * cR
    c = np.linalg.solve(M, b)
    return left * c[0] + right * c[1]


def flux_exact(l, f, D, dL, dR, c0, mL=0.0, mR=0.0):
    """Closed form; end densities in equilibrium are c0(1+mL), c0(1+mR)."""
    g = np.expm1(f * l)
    top = D * f * c0 * ((1 + mL) * g + mL - mR)
    return top / (g + f * (dL * (g + 1) + dR))


def slope_weak(l, f, D, d, c0):
    return 2 * d * D * c0 * f / (l + 2 * d) ** 2


# Terrace flux and the sign of its slope, also for strong drift
rng = np.random.default_rng(4)
for trial in range(16):
    f = rng.uniform(0.2, 3.0) * (-1) ** trial
    l = rng.uniform(0.5, 2.0)
    dL, dR = rng.uniform(0.1, 10.0, 2)
    mL, mR = rng.uniform(-0.2, 0.2, 2)
    numeric = flux_numeric(l, f, 1, 1 / dL, 1 / dR, 1 + mL, 1 + mR)
    exact = flux_exact(l, f, 1, dL, dR, 1, mL, mR)
    assert abs(numeric - exact) < 1e-3 * (abs(exact) + 0.01)
    hi = flux_numeric(l + 0.01, f, 1, 1 / dL, 1 / dR, 1, 1)
    lo = flux_numeric(l - 0.01, f, 1, 1 / dL, 1 / dR, 1, 1)
    assert (hi - lo) * f > 0

# Spectrum of a periodic train, fluxes from finite differences
n_steps = 6


def train_velocity(x, f):
    widths = np.roll(x, -1) - x
    widths[-1] += n_steps
    J = np.array([flux_numeric(w, f, 1, 0.1, 0.1, 1, 1) for w in widths])
    return np.roll(J, 1) - J


for f in (0.02, -0.02):
    jac = np.zeros((n_steps, n_steps))
    for m in range(n_steps):
        shift = np.zeros(n_steps)
        shift[m] = 1e-3
        x = np.arange(n_steps, dtype=float)
        jac[:, m] = (train_velocity(x + shift, f)
                     - train_velocity(x - shift, f)) / 2e-3
    found = np.linalg.eigvals(jac)
    q = 2 * np.pi * np.arange(n_steps) / n_steps
    expected = 4 * slope_weak(1, f, 1, 10, 1) * np.sin(q / 2) ** 2
    scale = np.max(np.abs(expected))
    assert np.max(np.abs(found.imag)) < 2e-3 * scale
    assert np.allclose(np.sort(found.real), np.sort(expected),
                       rtol=0, atol=2e-3 * scale)


# Permeable steps: two alternating widths, all four end densities solved
def pairing_permeable(l, f, D, K, P, c0):
    eps = 1e-4 * l
    M, b = np.zeros((4, 4)), np.zeros(4)      # order: L1, R1, L2, R2
    rows = []
    for t, w in enumerate((l + eps, l - eps)):
        g = np.expm1(f * w)
        row = np.zeros(4)
        row[2 * t], row[2 * t + 1] = D * f * (g + 1) / g, -D * f / g
        rows.append(row)
    for r, (t, own, other) in enumerate(
            ((0, 0, 3), (0, 1, 2), (1, 2, 1), (1, 3, 0))):
        sign = -1 if own in (0, 2) else 1
        M[r] = rows[t]
        M[r, own] -= sign * (K + P)
        M[r, other] += sign * P
        b[r] = -sign * K * c0
    c = np.linalg.solve(M, b)
    v_first = K * (c[3] + c[0] - 2 * c0)
    v_second = K * (c[1] + c[2] - 2 * c0)
    return (v_second - v_first) / eps


def pairing_permeable_formula(l, f, D, K, P, c0):
    d, dP = D / K, D / (K + 2 * P)
    return 8 * D * c0 * f * dP / ((l + 2 * dP) * (l + 2 * d))


for P in (0.0, 0.1, 1.0, 10.0):
    for f in (0.01, -0.01):
        a = pairing_permeable(1, f, 1, 0.1, P, 1)
        b = pairing_permeable_formula(1, f, 1, 0.1, P, 1)
        assert abs(a / b - 1) < 5e-3 and a * f > 0

# Worked example: round inputs
T, field_cm, z_eff = 1200.0, 5.0, 0.1
l, d, D, c0, area = 1000.0, 1.0e4, 1.0e11, 1.0e-3, 10.0
A_rep, tau = 0.5, 100.0
kT = boltzmann * T / charge
force = z_eff * field_cm * 1e-8
f = force / kT
K = D / d
J = flux_exact(l, f, D, d, d, c0)
J_weak = D * c0 * f * l / (l + 2 * d)
assert abs(J / J_weak - 1) < 1e-6
slope = slope_weak(l, f, D, d, c0)
rate = 4 * area * slope
slow_limit = 4 * area * K * c0 * f / 2
fast_rate = 4 * area * slope_weak(l, f, D, 0.001 * l, c0)
assert abs(slow_limit / rate - (1 + l / (2 * d)) ** 2) < 1e-9
assert fast_rate < rate

# Step repulsion: Jacobian of the nonlinear step equations
n_rep = 8


def repelling_velocity(x, drift):
    w = np.roll(x, -1) - x
    w[-1] += n_rep * l
    m = 2 * A_rep * area / kT * (1 / w ** 3 - 1 / np.roll(w, 1) ** 3)
    flux = flux_exact(w, drift, D, d, d, c0, m, np.roll(m, -1))
    return area * (np.roll(flux, 1) - flux)


G = 6 * A_rep * area * D * c0 / (kT * l ** 4 * (l + 2 * d))
s = 2 * (1 - np.cos(2 * np.pi * np.arange(n_rep) / n_rep))
for sign in (1, -1):
    jac = np.zeros((n_rep, n_rep))
    for m in range(n_rep):
        shift = np.zeros(n_rep)
        shift[m] = 1.0
        x = l * np.arange(n_rep)
        jac[:, m] = (repelling_velocity(x + shift, sign * f)
                     - repelling_velocity(x - shift, sign * f)) / 2
    found = np.sort(np.linalg.eigvals(jac).real)
    expected = np.sort(area * s * (sign * slope - G * s))
    assert np.allclose(found, expected, rtol=0, atol=1e-3 * rate)
rate_rep = area * 4 * (slope - 4 * G)

# Desorption with unequal attachment: full two-exponential solution
mp.mp.dps = 50
dL, dR = 0.5 * d, 1.5 * d


def end_gains(width, life):
    ff, DD = mp.mpf(f), mp.mpf(D)
    root = mp.sqrt(ff ** 2 + 4 / (DD * life))
    r = ((ff + root) / 2, (ff - root) / 2)
    kl, kr = DD / dL, DD / dR
    M = mp.matrix(2, 2)
    for j in range(2):
        M[0, j] = DD * (ff - r[j]) + kl
        M[1, j] = (DD * (ff - r[j]) - kr) * mp.exp(r[j] * width)
    amp = mp.lu_solve(M, mp.matrix([kl * c0, -kr * c0]))
    J0 = sum(DD * (ff - r[j]) * amp[j] for j in range(2))
    J1 = sum(DD * (ff - r[j]) * amp[j] * mp.exp(r[j] * width)
             for j in range(2))
    return -J0, J1


def pairing_desorbing(life):
    h = mp.mpf("1e-4")
    up, down = end_gains(l + h, life), end_gains(l - h, life)
    return float(2 * area * ((up[1] - up[0]) - (down[1] - down[0])) / (2 * h))


desorb = pairing_desorbing(mp.mpf(tau)) - pairing_desorbing(mp.mpf("1e20"))
desorb_formula = (2 * area * c0 / tau * (dR ** 2 - dL ** 2)
                  / (l + dL + dR) ** 2)
assert abs(desorb / desorb_formula - 1) < 0.01

# Slowest adatom relaxation on a terrace from the diffusion operator
n = 200
h = l / n
op = (np.diag(np.full(n, 2.0)) - np.diag(np.ones(n - 1), 1)
      - np.diag(np.ones(n - 1), -1)) * D / h ** 2
edge = K / (1 + h / (2 * d)) / h
op[0, 0] = op[-1, -1] = D / h ** 2 + edge
relax = 1 / np.linalg.eigvalsh(op)[0]
assert abs(relax / (l * d / (2 * D)) - 1) < 0.03
assert relax * rate < 1e-4

# Nonlinear evolution of twelve terraces, same start for both drifts
n_t = 12
start = rng.normal(size=n_t)
start -= start.mean()
start = l * (1 + 0.1 * start / start.std())
assert start.min() > 0.5 * l


def width_rates(t, w, drift):
    flux = flux_exact(w, drift, D, d, d, c0)
    return area * (2 * flux - np.roll(flux, 1) - np.roll(flux, -1))


def narrow(t, w, drift):
    return w.min() - 0.1 * l


narrow.terminal = True
opts = dict(rtol=1e-9, atol=1e-7)
down = solve_ivp(width_rates, (0, 20000), start, args=(f,), events=narrow,
                 t_eval=np.arange(0, 20000, 10.0), **opts)
assert down.status == 1
t_close = down.t_events[0][0]
w_down = down.y_events[0][0]
t_long = 20000.0
up = solve_ivp(width_rates, (0, t_long), start, args=(-f,),
               t_eval=np.sort(np.append(np.linspace(0, t_long, 400),
                                        t_close)), **opts)
assert up.success
w_up = up.y[:, np.argmin(np.abs(up.t - t_close))]
tol = 1e-4
assert np.all(np.diff(down.y.std(axis=0)) > 0)
assert np.all(np.diff(down.y.min(axis=0)) < tol)
assert np.all(np.diff(down.y.max(axis=0)) > -tol)
assert np.all(np.diff(up.y.std(axis=0)) < tol)
assert np.all(np.diff(up.y.min(axis=0)) > -tol)
assert np.all(np.diff(up.y.max(axis=0)) < tol)
assert up.y[:, -1].std() < 0.001 * l
assert abs(w_down.sum() - start.sum()) < 1e-3

print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kB T: {kT:.5f} eV")
print(f"Electric field: {field_cm:.1f} V/cm")
print(f"Effective adatom charge: {z_eff:.2f} e")
print(f"Drift force: {force:.3e} eV/angstrom")
print(f"Terrace width l: {l:.0f} angstrom")
print(f"Kinetic length d: {d:.0f} angstrom")
print(f"Diffusivity D: {D:.2e} angstrom^2/s")
print(f"Attachment velocity K: {K:.2e} angstrom/s")
print(f"Adatom density c0: {c0:.2e} angstrom^-2")
print(f"Area per atom: {area:.1f} angstrom^2")
print(f"Drift parameter f: {f:.4e} angstrom^-1")
print(f"Drift strength f*l: {f*l:.4e} (no unit)")
print(f"Relative end excess J/(K c0): {J/(K*c0):.4e} (no unit)")
print(f"Terrace flux J: {J:.4f} angstrom^-1 s^-1")
print(f"Flux slope J': {slope:.4e} angstrom^-2 s^-1")
print(f"Pairing rate, drift down: {rate:.4e} s^-1")
print(f"Pairing rate, drift up: {-rate:.4e} s^-1")
print(f"Pairing e-fold time: {1/rate:.1f} s = {1/rate/60:.2f} min")
print(f"Pairing rate, slow-attachment limit: {slow_limit:.4e} s^-1")
print(f"Pairing rate if d = 0.001 l: {fast_rate:.4e} s^-1")
print(f"Train: number of terraces: {n_t}")
print(f"Train: initial rms width spread: {start.std():.1f} angstrom")
print(f"Train: initial narrowest: {start.min():.1f} angstrom")
print(f"Train: initial widest: {start.max():.1f} angstrom")
print(f"Drift down: time to narrowest = 0.1 l: {t_close:.1f} s")
print(f"Drift down: rms spread then: {w_down.std():.1f} angstrom")
print(f"Drift down: widest then: {w_down.max():.1f} angstrom")
print(f"Drift up: rms spread at same time: {w_up.std():.2f} angstrom")
print(f"Drift up: narrowest at same time: {w_up.min():.1f} angstrom")
print(f"Drift up: widest at same time: {w_up.max():.1f} angstrom")
print(f"Drift up: long run time: {t_long:.0f} s")
print(f"Drift up: rms spread after it: {up.y[:, -1].std():.4f} angstrom")
print(f"Repulsion strength A: {A_rep:.2f} eV angstrom")
print(f"Repulsion / drift in pairing rate: {100*4*G/slope:.2f} %")
print(f"Pairing rate with repulsion, drift down: {rate_rep:.4e} s^-1")
base = pairing_permeable_formula(l, f, D, K, 0, c0)
for ratio in (1, 10, 100):
    part = pairing_permeable_formula(l, f, D, K, ratio * K, c0) / base
    print(f"Rate kept if permeability P = {ratio} K: {100*part:.1f} %")
print(f"Desorption lifetime: {tau:.0f} s")
print(f"Unequal d_L, d_R for desorption: {dL:.0f}, {dR:.0f} angstrom")
print(f"Desorption part of pairing rate: {desorb:.3e} s^-1")
print(f"Desorption / drift in pairing rate: {100*desorb/rate:.2f} %")
print(f"Adatom relaxation time: {relax:.3e} s")
print(f"Relaxation time * pairing rate: {relax*rate:.2e} (no unit)")
print(f"Adatom coverage c0*area: {c0*area:.3f} (no unit)")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 1200 K
Thermal energy kB T: 0.10341 eV
Electric field: 5.0 V/cm
Effective adatom charge: 0.10 e
Drift force: 5.000e-09 eV/angstrom
Terrace width l: 1000 angstrom
Kinetic length d: 10000 angstrom
Diffusivity D: 1.00e+11 angstrom^2/s
Attachment velocity K: 1.00e+07 angstrom/s
Adatom density c0: 1.00e-03 angstrom^-2
Area per atom: 10.0 angstrom^2
Drift parameter f: 4.8352e-08 angstrom^-1
Drift strength f*l: 4.8352e-05 (no unit)
Relative end excess J/(K c0): 2.3025e-05 (no unit)
Terrace flux J: 0.2302 angstrom^-1 s^-1
Flux slope J': 2.1928e-04 angstrom^-2 s^-1
Pairing rate, drift down: 8.7714e-03 s^-1
Pairing rate, drift up: -8.7714e-03 s^-1
Pairing e-fold time: 114.0 s = 1.90 min
Pairing rate, slow-attachment limit: 9.6704e-03 s^-1
Pairing rate if d = 0.001 l: 3.8527e-04 s^-1
Train: number of terraces: 12
Train: initial rms width spread: 100.0 angstrom
Train: initial narrowest: 819.8 angstrom
Train: initial widest: 1156.1 angstrom
Drift down: time to narrowest = 0.1 l: 251.2 s
Drift down: rms spread then: 464.4 angstrom
Drift down: widest then: 1963.0 angstrom
Drift up: rms spread at same time: 36.87 angstrom
Drift up: narrowest at same time: 944.5 angstrom
Drift up: widest at same time: 1055.2 angstrom
Drift up: long run time: 20000 s
Drift up: rms spread after it: 0.0001 angstrom
Repulsion strength A: 0.50 eV angstrom
Repulsion / drift in pairing rate: 2.52 %
Pairing rate with repulsion, drift down: 8.5503e-03 s^-1
Rate kept if permeability P = 1 K: 91.3 %
Rate kept if permeability P = 10 K: 51.2 %
Rate kept if permeability P = 100 K: 9.5 %
Desorption lifetime: 100 s
Unequal d_L, d_R for desorption: 5000, 15000 angstrom
Desorption part of pairing rate: 9.070e-05 s^-1
Desorption / drift in pairing rate: 1.03 %
Adatom relaxation time: 5.084e-05 s
Relaxation time * pairing rate: 4.46e-07 (no unit)
Adatom coverage c0*area: 0.010 (no unit)
ALL CHECKS PASSED
```
